# Exponential decay of the potential above a rocksalt (001) surface: test program

```python
"""
Result under test: above an ideal rocksalt (001) surface of point ions the
electrostatic potential decays as exp(-kappa z), kappa = sqrt(2) pi / d.
  d      nearest-neighbour distance (the length unit inside the functions)
  x,y,z  position; the top ion plane is z = 0, a positive ion is at the origin
  potentials inside the functions are in units of q / (4 pi eps0 d)
Explicit Coulomb sums are compared with the Fourier series; the example is
LiF(001), with estimates of the effects that rigid point ions leave out.
"""
import numpy as np
from scipy import constants as const
from scipy.special import erfc
from pyscf import gto, scf, dft

KAPPA = np.sqrt(2) * np.pi


def lateral_window(cutoff, soft=4.0):
    """Site indices and weights: 1 inside the cutoff, smoothly 0 outside."""
    reach = int(cutoff + 7.5 * soft)
    index = np.arange(-reach, reach + 1)
    return index, 0.5 * erfc((np.abs(index) - cutoff) / soft)


def layer_direct(x, y, z, cutoff=30, rumple=0.0):
    """Coulomb sum over one layer; anions out, cations in by rumple/2."""
    index, weight = lateral_window(cutoff)
    sign = 1.0 - 2.0 * (np.abs(index) % 2)
    charge_sign = np.outer(sign, sign)
    height = -0.5 * rumple * charge_sign
    distance = np.sqrt((x - index[:, None])**2 + (y - index[None, :])**2
                       + (z - height)**2)
    return np.sum(charge_sign * np.outer(weight, weight) / distance)


def crystal_direct(x, y, z, layers=8):
    return sum((-1)**l * layer_direct(x, y, z + l) for l in range(layers))


def crystal_series(x, y, z, layers=None):
    """Fourier series; layers=None means the half-infinite crystal."""
    odd = np.arange(1, 42, 2)
    h, k = np.meshgrid(odd, odd, indexing="ij")
    root = np.sqrt(h**2 + k**2)
    damping = np.exp(-np.pi * root)
    stack = 1 / (1 + damping)
    if layers is not None:
        stack = stack * (1 - (-damping)**layers)
    return np.sum(8 / root * np.cos(np.pi * h * x) * np.cos(np.pi * k * y)
                  * np.exp(-np.pi * root * z) * stack)


AMPLITUDE = 4 * np.sqrt(2) / (1 + np.exp(-KAPPA))


def leading_term(z):
    """Leading term directly above a positive ion."""
    return AMPLITUDE * np.exp(-KAPPA * z)


# --- series against explicit sums, for several slab thicknesses
largest_error = 0.0
for point in [(0, 0, 0.5), (0.2, 0.1, 0.8), (0.3, -0.15, 1.5), (0, 0, 3.0)]:
    for layers in (1, 2, 8):
        error = abs(crystal_direct(*point, layers)
                    - crystal_series(*point, layers))
        largest_error = max(largest_error, error)
    assert abs(crystal_direct(*point) - crystal_series(*point)) < 1e-11
assert largest_error < 1e-11
assert abs(layer_direct(0, 0, 1) - layer_direct(0, 0, 1, cutoff=40)) < 1e-11

# --- decay rate from the explicit sum alone, and the nodal plane x = d/2
measured_rate = np.log(crystal_direct(0, 0, 2.5)
                       / crystal_direct(0, 0, 3.0)) / 0.5
assert abs(measured_rate / KAPPA - 1) < 1e-5
assert abs(crystal_direct(0.5, 0.2, 0.7)) < 1e-11

# --- rumpling: leading factor, new harmonic, uniform step
def rumple_harmonic(r, z):
    """G = 2 pi/d term directly above an ion site."""
    return -4 * np.sinh(np.pi * r) * np.exp(-2 * np.pi * z)


r_test = 0.1
odd_part = 0.5 * (layer_direct(0, 0, 2, 200, r_test)
                  - layer_direct(1, 0, 2, 200, r_test))
factor = odd_part / layer_direct(0, 0, 2)
assert abs(factor - np.cosh(KAPPA * r_test / 2)) < 1e-3
even_part = (0.5 * (layer_direct(0, 0, 1, 200, r_test)
                    + layer_direct(1, 0, 1, 200, r_test))
             - layer_direct(0.5, 0.5, 1, 200, r_test))
assert abs(even_part / (2 * rumple_harmonic(r_test, 1)) - 1) < 2e-3
# average over both ion sites removes the leading harmonic from the step;
# the finite sheet lowers the step by about height/cutoff = 1 percent
step = 0.5 * sum(layer_direct(x, 0, 2, 200, r_test)
                 - layer_direct(x, 0, -2, 200, r_test) for x in (0, 1))
assert abs(step / (-2 * np.pi * r_test) - 1) < 0.02

# --- vibration: Gaussian average of the explicit sum over displacements
nodes, node_weights = np.polynomial.hermite.hermgauss(7)
node_weights = node_weights / np.sqrt(np.pi)


def vibrating_layer(z, var_plane, var_normal):
    s_plane, s_normal = np.sqrt(2 * var_plane), np.sqrt(2 * var_normal)
    total = 0.0
    for a, wa in zip(nodes, node_weights):
        for b, wb in zip(nodes, node_weights):
            for c, wc in zip(nodes, node_weights):
                total += wa * wb * wc * layer_direct(
                    s_plane * a, s_plane * b, z + s_normal * c)
    return total


still = layer_direct(0, 0, 2)
assert abs(vibrating_layer(2, 0.0025, 0.0025) / still - 1) < 1e-5
assert abs(vibrating_layer(2, 0.0025, 0.005) / still
           - np.exp(KAPPA**2 * 0.0025 / 2)) < 1e-4


# --- potential of an extended charge repeated on every surface anion site
def uniform_tail(heights, electrons, z):
    """Lateral mean, zero far outside, from electrons lying above z."""
    return 2 * np.pi * np.sum(electrons * np.maximum(heights - z, 0))


def leading_corrugation(points, charges, z):
    """Leading harmonic above a cation; points relative to the anion site."""
    px, py, pz = points.T
    return -2 * np.sqrt(2) * np.sum(
        charges * np.cos(np.pi * px) * np.cos(np.pi * py)
        * np.exp(-KAPPA * np.abs(z - pz)))


index, weight = lateral_window(200)
same_kind = (np.add.outer(index, index) % 2 == 0) * np.outer(weight, weight)
radius2 = np.add.outer(index**2, index**2)


def sheet_pair(z):
    """Explicit sum: +1 at height 0 and -1 at height 4 on each anion site."""
    return np.sum(same_kind * (1 / np.sqrt(radius2 + z**2)
                               - 1 / np.sqrt(radius2 + (z - 4)**2)))


# finite sheets leave an error of about 2 percent
predicted = uniform_tail(np.array([4.0]), np.array([1.0]), 2.0)
assert abs((sheet_pair(2.0) - sheet_pair(6.0)) / predicted - 1) < 0.03
probe_points = np.array([[0.1, 0.05, 0.0], [-0.2, 0.1, 3.2]])
probe_charges = np.array([1.0, -0.6])
explicit = sum(0.5 * q * layer_direct(1 - p[0], -p[1], 1.6 - p[2])
               for p, q in zip(probe_points, probe_charges))
assert abs(leading_corrugation(probe_points, probe_charges, 1.6)
           / explicit - 1) < 2e-3

# --- example: LiF(001), rough typical inputs
d_nm = 0.201
rumple_nm = 0.004
var_plane_nm2, var_normal_nm2 = 1.0e-4, 1.5e-4
unit_V = const.e / (4 * np.pi * const.epsilon_0 * d_nm * 1e-9)
unit_mV = 1e3 * unit_V
kappa_nm = KAPPA / d_nm
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
hartree_eV = const.physical_constants["Hartree energy in eV"][0]
d_bohr = d_nm / bohr_nm


def fluoride(embedded):
    """RHF fluoride ion: electron positions (unit d), weights, top level."""
    mol = gto.M(atom="F 0 0 0", charge=-1, basis="aug-cc-pvdz",
                unit="Bohr", verbose=0)
    mean_field = scf.RHF(mol)
    mean_field.conv_tol = 1e-10
    if embedded:
        core = mean_field.get_hcore().copy()
        sites, site_weight = lateral_window(8, soft=2.0)
        for l in range(4):
            for m, wm in zip(sites, site_weight):
                for n, wn in zip(sites, site_weight):
                    if (l == 0 and m == 0 and n == 0) or wm * wn < 1e-6:
                        continue
                    charge = -wm * wn * (1 - 2 * (abs(m + n + l) % 2))
                    place = d_bohr * np.array([m, n, -l], dtype=float)
                    with mol.with_rinv_origin(place):
                        core -= charge * mol.intor("int1e_rinv")
        mean_field.get_hcore = lambda *args: core
    mean_field.kernel()
    assert mean_field.converged
    grid = dft.gen_grid.Grids(mol)
    grid.level = 5
    grid.prune = None
    grid.build()
    orbitals = dft.numint.eval_ao(mol, grid.coords)
    density = dft.numint.eval_rho(mol, orbitals, mean_field.make_rdm1())
    electrons = density * grid.weights
    keep = electrons > 1e-18
    top_level = mean_field.mo_energy[mol.nelectron // 2 - 1] * hartree_eV
    return grid.coords[keep] / d_bohr, electrons[keep], top_level


# a spherical ion acts as a point: mean of a harmonic function over it
free_points, free_electrons, free_level = fluoride(False)
fx, fy, fz = free_points.T
sphere_mean = np.sum(free_electrons * np.cos(np.pi * fx) * np.cos(np.pi * fy)
                     * np.exp(KAPPA * fz)) / 10
assert abs(sphere_mean - 1) < 1e-3

ion_points, ion_electrons, ion_level = fluoride(True)
assert abs(np.sum(ion_electrons) - 10) < 1e-3
dipole = -np.sum(ion_electrons * ion_points[:, 2])
threshold_eV = (const.hbar * kappa_nm * 1e9)**2 / (8 * const.m_e) / const.e
assert -ion_level > threshold_eV
change_points = np.vstack([ion_points, [0.0, 0.0, 0.0]])
change_charges = np.append(-ion_electrons, np.sum(ion_electrons))

height_1mV = np.log(AMPLITUDE * unit_mV) / KAPPA
assert abs(crystal_direct(0, 0, height_1mV) * unit_mV - 1) < 1e-3

print("TESTS, lengths in d, potentials in q/(4 pi eps0 d)")
print(f"largest |direct - series|: {largest_error:.1e}")
print(f"decay rate from direct sum: {measured_rate:.6f} per d")
print(f"sqrt(2) pi: {KAPPA:.6f} per d")
print(f"next decay constant sqrt(10) pi: {np.sqrt(10)*np.pi:.4f} per d")
print(f"exp(-sqrt(2) pi): {np.exp(-KAPPA):.5f}")
print(f"leading amplitude, one layer: {4*np.sqrt(2):.4f}")
print(f"leading amplitude, half-crystal: {AMPLITUDE:.4f}")
print(f"harmonic mean over free F- ion: {sphere_mean:.6f} (point: 1)")
print("EXAMPLE LiF(001), rough inputs")
print(f"d: {d_nm:.3f} nm")
print(f"e/(4 pi eps0 d): {unit_V:.4f} V")
print(f"kappa: {kappa_nm:.3f} per nm")
print(f"decay length 1/kappa: {1/kappa_nm:.4f} nm")
print(f"height per factor of ten: {np.log(10)/kappa_nm:.4f} nm")
print(f"leading amplitude: {AMPLITUDE*unit_V:.3f} V")
print(f"height where potential is 1 mV: {height_1mV*d_nm:.4f} nm")
print("above Li: z (nm), direct, series, leading (mV)")
heights_nm = (0.2, 0.3, 0.4, 0.5)
for z_nm in heights_nm:
    z = z_nm / d_nm
    print(f"  {z_nm:.1f}  {crystal_direct(0, 0, z)*unit_mV:.5g}"
          f"  {crystal_series(0, 0, z)*unit_mV:.5g}"
          f"  {leading_term(z)*unit_mV:.5g}")
print("NEGLECTED: rumpling, F out and Li in")
r = rumple_nm / d_nm
print(f"rumpling: {rumple_nm:.3f} nm")
print(f"top-layer leading factor: {np.cosh(KAPPA*r/2):.5f}")
print(f"step, vacuum minus crystal: {-2*np.pi*r*unit_V:.3f} V")
for z_nm in (0.3, 0.4):
    print(f"2 pi/d harmonic at {z_nm:.1f} nm: "
          f"{rumple_harmonic(r, z_nm/d_nm)*unit_mV:.3g} mV")
print("NEGLECTED: vibration at about 300 K")
print(f"mean square in plane, per axis: {var_plane_nm2:.1e} nm^2")
print(f"mean square along normal: {var_normal_nm2:.1e} nm^2")
vibration = np.exp(kappa_nm**2 * (var_normal_nm2 - var_plane_nm2) / 2)
print(f"leading factor: {vibration:.4f}")
print("NEGLECTED: surface F- ion (RHF in point charges, basis not converged)")
print(f"highest level, free ion: {free_level:.2f} eV")
print(f"highest level, embedded ion: {ion_level:.2f} eV")
print(f"threshold hbar^2 kappa^2/(8 m): {threshold_eV:.2f} eV")
print(f"ion dipole along outward normal: {dipole*d_nm:.5f} e nm")
print(f"its step, vacuum minus crystal: {2*np.pi*dipole*unit_V:.3f} V")
print("above Li: z (nm), uniform tail, leading change (mV)")
for z_nm in heights_nm:
    z = z_nm / d_nm
    tail = uniform_tail(ion_points[:, 2], ion_electrons, z) * unit_mV
    change = leading_corrugation(change_points, change_charges, z) * unit_mV
    print(f"  {z_nm:.1f}  {tail:.3g}  {change:.3g}")
print("success")
```

Output:

```
TESTS, lengths in d, potentials in q/(4 pi eps0 d)
largest |direct - series|: 5.1e-15
decay rate from direct sum: 4.442885 per d
sqrt(2) pi: 4.442883 per d
next decay constant sqrt(10) pi: 9.9346 per d
exp(-sqrt(2) pi): 0.01176
leading amplitude, one layer: 5.6569
leading amplitude, half-crystal: 5.5911
harmonic mean over free F- ion: 1.000000 (point: 1)
EXAMPLE LiF(001), rough inputs
d: 0.201 nm
e/(4 pi eps0 d): 7.1640 V
kappa: 22.104 per nm
decay length 1/kappa: 0.0452 nm
height per factor of ten: 0.1042 nm
leading amplitude: 40.055 V
height where potential is 1 mV: 0.4795 nm
above Li: z (nm), direct, series, leading (mV)
  0.2  483.52  483.52  481.65
  0.3  52.83  52.83  52.817
  0.4  5.7919  5.7919  5.7918
  0.5  0.63512  0.63512  0.63512
NEGLECTED: rumpling, F out and Li in
rumpling: 0.004 nm
top-layer leading factor: 1.00098
step, vacuum minus crystal: -0.896 V
2 pi/d harmonic at 0.3 nm: -0.152 mV
2 pi/d harmonic at 0.4 nm: -0.00666 mV
NEGLECTED: vibration at about 300 K
mean square in plane, per axis: 1.0e-04 nm^2
mean square along normal: 1.5e-04 nm^2
leading factor: 1.0123
NEGLECTED: surface F- ion (RHF in point charges, basis not converged)
highest level, free ion: -4.93 eV
highest level, embedded ion: -16.31 eV
threshold hbar^2 kappa^2/(8 m): 4.65 eV
ion dipole along outward normal: 0.00452 e nm
its step, vacuum minus crystal: 1.013 V
above Li: z (nm), uniform tail, leading change (mV)
  0.2  28.5  -65.7
  0.3  1.1  -6.03
  0.4  0.0147  -0.61
  0.5  5.57e-05  -0.0661
success
```
